**Einstein temperature of silica from its heat capacity at 300 K**

The program inverts \(C=9R(u/\sinh u)^2\), with \(u=\theta/(2T)\), for \(C=44.5\) J/(mol K) per SiO2 unit at \(T=300\) K; \(R\) is the gas constant and \(\theta\) the Einstein temperature. The output gives \(\theta=768.5\) K and a classical value \(9R\) that is 68.2% above the given one. The program asserts that the quantum formula agrees with numerical derivatives of explicit level sums, and that phase-space integration gives the classical heat capacity per quadratic term. It asserts that the hand inversion lies above the numerical root by less than 0.4%, and that the sensitivity formula agrees with repeated inversion. The relation \(C_p-C_V=TV\alpha^2B\), with molar volume \(V\), expansion coefficient \(\alpha\) and bulk modulus \(B\), is tested on a model solid whose volume is found from zero pressure. For a rough spectrum of many frequencies, the program asserts that the effective \(\theta\) rises over the listed temperatures and comes within 0.2% of the root-mean-square value at 10,000 K, a purely mathematical limit. The output shows that the single oscillator, compared with this spectrum, is 88% too low at 100 K and 5% too high at 400 K.

## Numerical verification

```python
# Result under test: nine identical harmonic modes per SiO2 unit reproduce
# C = 44.5 J/(mol K) at 300 K for one Einstein temperature theta near 770 K,
# from C = 9 R (u/sinh u)^2 with u = theta/(2 T); the classical value is 9 R.
# Symbols: T temperature, R gas constant, x = theta/T, C molar heat capacity,
# a = anharmonicity of a level ladder, alpha = volume expansion coefficient,
# B = bulk modulus, V = molar volume.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

R = const.R
T0 = 300.0
C_given = 44.5
modes = 9
C_classical = modes * R


def einstein(x):
    u = x / 2
    return (u / np.sinh(u))**2


def invert(C, T):
    """Einstein temperature that gives heat capacity C at temperature T."""
    return T * brentq(lambda x: C_classical * einstein(x) - C, 1e-5, 100)


def ladder_heat(x, a=0.0):
    """Heat capacity / k from explicit level sums, as dU/dT by differences.
    Energies are in units of the quantum; x = quantum / kT."""
    count = 3000 if a == 0 else int(1 / (2 * a))
    n = np.arange(count) + 0.5
    levels = n - a * n**2

    def mean_energy(t):
        weight = np.exp(-(levels - levels[0]) / t)
        return np.sum(levels * weight) / np.sum(weight)
    t = 1 / x
    h = 1e-4 * t
    return (mean_energy(t + h) - mean_energy(t - h)) / (2 * h)


# Quantum formula against explicit sums over levels
for x in (0.1, 0.7, 2.5, 6.0):
    assert abs(ladder_heat(x) / einstein(x) - 1) < 1e-5


# Equipartition: phase-space average of one quadratic energy term
def quadratic_mean(stiffness, t):
    def energy(q):
        return stiffness * q**2 / 2
    top = quad(lambda q: energy(q) * np.exp(-energy(q) / t), -np.inf, np.inf)[0]
    return top / quad(lambda q: np.exp(-energy(q) / t), -np.inf, np.inf)[0]


for stiffness in (0.6, 2.3):
    slope = (quadratic_mean(stiffness, 1.5) - quadratic_mean(stiffness, 0.8)) / 0.7
    assert abs(2 * slope - 1) < 1e-6

# Inversion, checked by putting the root back into the level sums
theta = invert(C_given, T0)
x0 = theta / T0
assert abs(theta - 770) < 5
assert abs(C_classical * ladder_heat(x0) - C_given) < 1e-4
s = np.sqrt(C_classical / C_given)
u_squared = -10 + np.sqrt(100 + 120 * (s - 1))
theta_hand = 2 * np.sqrt(u_squared) * T0
assert 0 < theta_hand / theta - 1 < 0.004

# Sensitivity against repeated inversion
sensitivity = 2 - x0 / np.tanh(x0 / 2)
step = 1e-4
dlntheta = np.log(invert(C_given * (1 + step), T0)
                  / invert(C_given * (1 - step), T0))
dlnC = np.log((1 + step) / (1 - step))
assert abs(dlnC / dlntheta - sensitivity) < 1e-5
theta_rounding = (invert(C_given - 0.05, T0) - invert(C_given + 0.05, T0)) / 2

# Volume quantities and a small heat pulse
molar_mass = 28.085 + 2 * 15.999
density_glass, density_quartz = 2.20, 2.65
volume_glass = molar_mass / density_glass
c_vol = C_given / volume_glass
c_vol_classical = C_classical / volume_glass
pulse = 1.0

# Cp - Cv = T V alpha^2 B, tested on a solid with theta(v) = theta / v,
# v = volume / reference volume, elastic energy K (v-1)^2 / 2 per mole
K = 1.0e6


def slope_F(v, T):
    th = theta / v
    energy = modes * R * th / 2 / np.tanh(th / (2 * T))
    return K * (v - 1) - energy / v


def entropy(v, T):
    x = theta / v / T
    return modes * R * (x / np.expm1(x) - np.log1p(-np.exp(-x)))


def free_volume(T):
    return brentq(slope_F, 0.9, 1.3, args=(T,), xtol=1e-15, rtol=1e-15)


v0, vp, vm = free_volume(T0), free_volume(T0 + 1), free_volume(T0 - 1)
Cp_model = T0 * (entropy(vp, T0 + 1) - entropy(vm, T0 - 1)) / 2
Cv_model = T0 * (entropy(v0, T0 + 1) - entropy(v0, T0 - 1)) / 2
alpha_model = (vp - vm) / 2 / v0
B_model = v0 * (slope_F(v0 + 1e-5, T0) - slope_F(v0 - 1e-5, T0)) / 2e-5
difference = T0 * v0 * alpha_model**2 * B_model
assert abs((Cp_model - Cv_model) / difference - 1) < 1e-3

bulk = 37e9
alpha_glass, alpha_quartz = 1.5e-6, 35e-6
gap_glass = T0 * volume_glass * 1e-6 * alpha_glass**2 * bulk
gap_quartz = T0 * molar_mass / density_quartz * 1e-6 * alpha_quartz**2 * bulk
shift_quartz = invert(C_given - gap_quartz, T0) - theta
assert gap_glass < 0.01 and gap_quartz < 0.02 * C_given

# Anharmonic ladder with the same quantum, then refitted to the given C
a = 0.005
C_anh = C_classical * ladder_heat(x0, a)
theta_anh = T0 * brentq(
    lambda x: C_classical * ladder_heat(x, a) - C_given, 1.5, 5)
assert C_anh > C_given and theta_anh > theta

# Spread spectrum: 2 + 1 sharp modes and 6 modes evenly spread up to an edge
kelvin_per_cm = const.h * const.c * 100 / const.k
wave_high, wave_mid = 1100.0, 800.0
th_high, th_mid = wave_high * kelvin_per_cm, wave_mid * kelvin_per_cm


def C_spread(T, edge):
    low = quad(lambda th: einstein(th / T), 0, edge)[0] / edge
    return R * (2 * einstein(th_high / T) + einstein(th_mid / T) + 6 * low)


edge = brentq(lambda e: C_spread(T0, e) - C_given, 100, 3000)
theta_rms = np.sqrt((2 * th_high**2 + th_mid**2 + 6 * edge**2 / 3) / 9)
assert abs(invert(C_spread(1e4, edge), 1e4) / theta_rms - 1) < 2e-3
table = []
for T in (100.0, 400.0, 1000.0):
    spread = C_spread(T, edge)
    table.append((T, C_classical * einstein(theta / T), spread,
                  invert(spread, T)))
assert table[0][1] < table[0][2]
assert table[1][1] > table[1][2] and table[2][1] > table[2][2]
assert table[0][3] < theta < table[1][3] < table[2][3] < theta_rms

print(f"temperature: {T0:.0f} K")
print(f"given heat capacity C: {C_given:.1f} J/(mol K)")
print(f"gas constant R: {R:.4f} J/(mol K)")
print(f"classical heat capacity 9R: {C_classical:.2f} J/(mol K)")
print(f"C/(9R): {C_given / C_classical:.4f}")
print(f"s = sqrt(9R/C): {s:.4f}")
print(f"hand inversion u^2: {u_squared:.4f}")
print(f"hand inversion u: {np.sqrt(u_squared):.4f}")
print(f"hand inversion theta: {theta_hand:.1f} K")
print(f"numerical root x = theta/T: {x0:.4f}")
print(f"numerical theta: {theta:.1f} K")
print(f"quantum k theta: {theta * const.k / const.e * 1e3:.1f} meV")
print(f"theta as wavenumber: {theta / kelvin_per_cm:.0f} cm^-1")
print(f"thermal energy kT: {T0 * const.k / const.e * 1e3:.1f} meV")
print(f"excited fraction exp(-x): {np.exp(-x0):.4f}")
print(f"classical/given ratio: {C_classical / C_given:.3f}")
print(f"classical excess: {C_classical - C_given:.2f} J/(mol K)")
print(f"classical overestimate: {100 * (C_classical / C_given - 1):.1f} %")
print(f"d ln C / d ln theta: {sensitivity:.3f}")
print(f"theta change for 0.05 J/(mol K) in C: {theta_rounding:.2f} K")
print(f"molar mass: {molar_mass:.3f} g/mol")
print(f"glass density (rough): {density_glass:.2f} g/cm3")
print(f"glass molar volume: {volume_glass:.2f} cm3/mol")
print(f"heat capacity per volume, given: {c_vol:.3f} J/(cm3 K)")
print(f"heat capacity per volume, classical: {c_vol_classical:.3f} J/(cm3 K)")
print(f"heat pulse: {pulse:.1f} J/cm3")
print(f"temperature rise, given C: {pulse / c_vol:.3f} K")
print(f"temperature rise, classical C: {pulse / c_vol_classical:.3f} K")
print(f"bulk modulus, glass and quartz (rough): {bulk / 1e9:.0f} GPa")
print(f"volume expansion, glass (rough): {alpha_glass:.1e} 1/K")
print(f"volume expansion, quartz (rough): {alpha_quartz:.1e} 1/K")
print(f"quartz density (rough): {density_quartz:.2f} g/cm3")
print(f"Cp - Cv, glass: {gap_glass:.5f} J/(mol K)")
print(f"Cp - Cv, quartz: {gap_quartz:.2f} J/(mol K)")
print(f"theta shift from Cp - Cv, quartz: {shift_quartz:.1f} K")
print(f"anharmonicity a (rough): {a:.3f}")
print(f"anharmonic change of C, same quantum: {100*(C_anh/C_given-1):.2f} %")
print(f"theta refitted with anharmonic levels: {theta_anh:.1f} K")
print(f"spread model, two modes at: {wave_high:.0f} cm^-1 = {th_high:.0f} K")
print(f"spread model, one mode at: {wave_mid:.0f} cm^-1 = {th_mid:.0f} K")
print(f"spread model, edge of six modes: {edge / kelvin_per_cm:.0f} cm^-1"
      f" = {edge:.0f} K")
print(f"spread model, rms theta: {theta_rms:.0f} K")
for T, single, spread, effective in table:
    print(f"at {T:.0f} K: C single {single:.2f}, C spread {spread:.2f} J/(mol K),"
          f" effective theta {effective:.0f} K,"
          f" single/spread - 1 = {100 * (single / spread - 1):.1f} %")
print("all good")
```

Running it gives:

```
temperature: 300 K
given heat capacity C: 44.5 J/(mol K)
gas constant R: 8.3145 J/(mol K)
classical heat capacity 9R: 74.83 J/(mol K)
C/(9R): 0.5947
s = sqrt(9R/C): 1.2968
hand inversion u^2: 1.6452
hand inversion u: 1.2827
hand inversion theta: 769.6 K
numerical root x = theta/T: 2.5617
numerical theta: 768.5 K
quantum k theta: 66.2 meV
theta as wavenumber: 534 cm^-1
thermal energy kT: 25.9 meV
excited fraction exp(-x): 0.0772
classical/given ratio: 1.682
classical excess: 30.33 J/(mol K)
classical overestimate: 68.2 %
d ln C / d ln theta: -0.990
theta change for 0.05 J/(mol K) in C: 0.87 K
molar mass: 60.083 g/mol
glass density (rough): 2.20 g/cm3
glass molar volume: 27.31 cm3/mol
heat capacity per volume, given: 1.629 J/(cm3 K)
heat capacity per volume, classical: 2.740 J/(cm3 K)
heat pulse: 1.0 J/cm3
temperature rise, given C: 0.614 K
temperature rise, classical C: 0.365 K
bulk modulus, glass and quartz (rough): 37 GPa
volume expansion, glass (rough): 1.5e-06 1/K
volume expansion, quartz (rough): 3.5e-05 1/K
quartz density (rough): 2.65 g/cm3
Cp - Cv, glass: 0.00068 J/(mol K)
Cp - Cv, quartz: 0.31 J/(mol K)
theta shift from Cp - Cv, quartz: 5.4 K
anharmonicity a (rough): 0.005
anharmonic change of C, same quantum: 1.66 %
theta refitted with anharmonic levels: 781.3 K
spread model, two modes at: 1100 cm^-1 = 1583 K
spread model, one mode at: 800 cm^-1 = 1151 K
spread model, edge of six modes: 656 cm^-1 = 943 K
spread model, rms theta: 950 K
at 100 K: C single 2.03, C spread 17.36 J/(mol K), effective theta 449 K, single/spread - 1 = -88.3 %
at 400 K: C single 55.51, C spread 52.81 J/(mol K), effective theta 832 K, single/spread - 1 = 5.1 %
at 1000 K: C single 71.25, C spread 69.69 J/(mol K), effective theta 927 K, single/spread - 1 = 2.2 %
all good
```
